# Ion Crossing Time in a Collisionless Child-Law Sheath: test program

```python
"""Ion crossing time of a collisionless Child-law sheath.

Result under test: T = 3 s / v for an ion entering with vanishing speed,
against 2 s / v in a uniform field of the same thickness and voltage.
With entry speed u0 and zero entry field, T = 3 s / (v + 2 u0).
s: sheath thickness, v: impact speed, V: sheath voltage, M: ion mass,
J: ion current density, k = e J / (eps0 M): rate of rise of acceleration.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def poisson_in_space(entry_speed):
    """Scaled Poisson equation (e/M = eps0 = J = 1) over unit thickness.

    Unknowns: potential drop, field, travel time; no time law is assumed.
    """
    def slope(x, y):
        speed = np.sqrt(entry_speed**2 + 2 * y[0])
        return [y[1], 1 / speed, 1 / speed]
    sol = solve_ivp(slope, (0, 1), [0, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-16)
    assert sol.success
    drop, field, time = sol.y[:, -1]
    return drop, np.sqrt(entry_speed**2 + 2 * drop), time


def trajectory(acceleration, start):
    """Newton's equation from rest at x = start to x = 1.

    Returns the crossing time and the position at half that time.
    """
    def wall(t, y):
        return y[0] - 1
    wall.terminal = True
    wall.direction = 1
    sol = solve_ivp(lambda t, y: [y[1], acceleration(y[0])], (0, 10),
                    [start, 0], method="DOP853", rtol=1e-10, atol=1e-18,
                    events=wall, dense_output=True)
    assert len(sol.t_events[0]) == 1
    time = sol.t_events[0][0]
    return time, sol.sol(time / 2)[0]


# --- Poisson equation against the time formula and the Child law ---
drop_slow, v_slow, time_slow = poisson_in_space(1e-4)
drop_fast, v_fast, time_fast = poisson_in_space(0.15)
factor_slow = time_slow * v_slow
factor_fast = time_fast * v_fast
assert abs(factor_slow - 3) < 1e-3      # entry speed is small, not zero
assert abs(time_fast - 3 / (v_fast + 2 * 0.15)) < 1e-7
child_current = 4 / 9 * np.sqrt(2) * drop_slow**1.5
assert abs(child_current - 1) < 1e-3    # same reason

# --- Newton's equation in the two static fields, scaled to s = v = 1 ---
def child_force(x):
    return 2 / 3 * np.cbrt(x)


time_near, _ = trajectory(child_force, 1e-6)
time_nearer, half_child = trajectory(child_force, 1e-12)
time_uniform, half_uniform = trajectory(lambda x: 0.5, 0.0)
assert abs(time_nearer - 3) < 1e-3      # start is displaced by 1e-12
assert abs((3 - time_near) / (3 - time_nearer) / 100 - 1) < 0.02
assert abs(time_uniform - 2) < 1e-8
assert abs(half_child - 1 / 8) < 1e-3
assert abs(half_uniform - 1 / 4) < 1e-8

# --- Worked example: rough typical values, argon ions on a wafer ---
e, eps0 = const.e, const.epsilon_0
mass_u = 39.948
M = mass_u * const.atomic_mass
V = 200.0                  # volt
Te = 3.0                   # electron temperature, eV
n_edge = 1e17              # sheath-edge density, m^-3
pressure_mtorr = 3.0
gas_temperature = 400.0    # K
cross_section = 5e-19      # rough ion-atom collision value, m^2

bohm = np.sqrt(e * Te / M)
J = e * n_edge * bohm
debye = np.sqrt(eps0 * Te / (e * n_edge))
v = np.sqrt(2 * e * V / M)
s = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / J)
T_child = 3 * s / v
T_uniform = 2 * s / v
k = e * J / (eps0 * M)

# SI motion under a linearly rising force must land at s at time T_child.
assert abs(k * T_child**3 / 6 / s - 1) < 1e-10
assert abs(k * T_child**2 / 2 / v - 1) < 1e-10


def potential(x):
    return -V * (x / s)**(4 / 3)


# Poisson equation and wall field by finite differences in SI units.
h = 1e-3 * s
for place in (0.3 * s, 0.8 * s):
    curvature = (potential(place + h) - 2 * potential(place)
                 + potential(place - h)) / h**2
    local_speed = np.sqrt(-2 * e * potential(place) / M)
    assert abs(curvature / (-J / (eps0 * local_speed)) - 1) < 1e-4
wall_field = 4 * V / (3 * s)
slope_at_wall = (potential(s + h) - potential(s - h)) / (2 * h)
assert abs(-slope_at_wall / wall_field - 1) < 1e-5

# --- Neglected: entry at the Bohm speed, same J and V, no electrons ---
v_entry = np.sqrt(v**2 + bohm**2)
T_entry = np.sqrt(2 * (v_entry - bohm) / k)
s_entry = bohm * T_entry + k * T_entry**3 / 6

# --- Neglected: Boltzmann electrons together with Bohm entry ---
# Scaled units: Debye length, Bohm speed, electron temperature.
eta_wall = V / Te


def scaled_field(eta):
    return np.sqrt(2 * (np.sqrt(1 + 2 * eta) + np.exp(-eta) - 2))


def full_sheath(eta_start):
    """Thickness and time from the plane eta_start to the wall."""
    length = quad(lambda q: 1 / scaled_field(q), eta_start, eta_wall,
                  epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    time = quad(lambda q: 1 / (scaled_field(q) * np.sqrt(1 + 2 * q)),
                eta_start, eta_wall, epsabs=1e-10, epsrel=1e-9,
                limit=200)[0]
    return length, time


def follow_ion(eta_start):
    """The same sheath from the ion's motion and Gauss's law in time."""
    def slope(t, y):
        speed, field = y[1], y[2]
        electrons = np.exp(-(speed**2 - 1) / 2)
        return [speed, field, 1 - electrons * speed]

    def wall(t, y):
        return y[1] - np.sqrt(1 + 2 * eta_wall)
    wall.terminal = True
    sol = solve_ivp(slope, (0, 100),
                    [0, np.sqrt(1 + 2 * eta_start), scaled_field(eta_start)],
                    method="DOP853", rtol=1e-10, atol=1e-12, events=wall)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][0], sol.t_events[0][0]


full_results = []
for eta_start in (1.0, 0.1):
    length, time = full_sheath(eta_start)
    length_ion, time_ion = follow_ion(eta_start)
    assert abs(length_ion / length - 1) < 1e-6
    assert abs(time_ion / time - 1) < 1e-6
    full_results.append((eta_start, length * debye, time * debye / bohm))

# --- Neglected: collisions and radio-frequency bias ---
pressure = pressure_mtorr * 1e-3 * const.torr
gas_density = pressure / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section)
hit_fraction = 1 - np.exp(-s / free_path)

print("Scaled tests")
print(f"Poisson, entry speed 1e-4: T v/s = {factor_slow:.5f}")
print(f"Poisson, entry speed 0.15: u0/v = {0.15 / v_fast:.4f}")
print(f"Poisson, entry speed 0.15: T v/s = {factor_fast:.5f}")
print(f"Child field, rest at x/s = 1e-6: T v/s = {time_near:.5f}")
print(f"Child field, rest at x/s = 1e-12: T v/s = {time_nearer:.5f}")
print(f"Uniform field, rest at x = 0: T v/s = {time_uniform:.5f}")
print(f"Child position at half time: x/s = {half_child:.4f}")
print(f"Uniform position at half time: x/s = {half_uniform:.4f}")
print("Example inputs (rough typical values)")
print(f"Ion mass = {mass_u:.3f} u")
print(f"Sheath voltage = {V:.0f} V")
print(f"Electron temperature = {Te:.1f} eV")
print(f"Sheath-edge density = {n_edge * 1e-6:.1e} cm^-3")
print(f"Gas pressure = {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature = {gas_temperature:.0f} K")
print(f"Collision cross-section = {cross_section * 1e4:.1e} cm^2")
print("Example results")
print(f"Bohm speed = {bohm / 1e3:.3f} km/s")
print(f"Ion current density = {J * 0.1:.3f} mA/cm^2")
print(f"Debye length = {debye * 1e3:.4f} mm")
print(f"Impact speed v = {v / 1e3:.2f} km/s")
print(f"Child sheath thickness s = {s * 1e3:.4f} mm")
print(f"s/v = {s / v * 1e9:.2f} ns")
print(f"Child crossing time = {T_child * 1e9:.2f} ns")
print(f"Uniform-field crossing time = {T_uniform * 1e9:.2f} ns")
print(f"Child wall field = {wall_field / 100:.0f} V/cm")
print(f"Uniform field = {V / s / 100:.0f} V/cm")
print("Neglected: Bohm entry speed, no electrons")
print(f"Entry speed / impact speed = {bohm / v_entry:.4f}")
print(f"Thickness = {s_entry * 1e3:.4f} mm")
print(f"Crossing time = {T_entry * 1e9:.2f} ns")
print(f"T v/s = {T_entry * v_entry / s_entry:.3f}")
print("Neglected: Bohm entry and Boltzmann electrons")
for eta_start, length, time in full_results:
    print(f"From drop of {eta_start:.1f} Te: thickness = {length * 1e3:.4f} mm")
    print(f"From drop of {eta_start:.1f} Te: time = {time * 1e9:.2f} ns")
    print(f"From drop of {eta_start:.1f} Te: T v/s = "
          f"{time * v_entry / length:.3f}")
print("Neglected: collisions and radio-frequency bias")
print(f"Ion mean free path = {free_path * 1e3:.1f} mm")
print(f"Fraction of ions colliding in s = {100 * hit_fraction:.2f} %")
for frequency in (13.56e6, 0.4e6):
    print(f"Child time / period at {frequency / 1e6:.2f} MHz = "
          f"{T_child * frequency:.3f}")
print("every check passed")
```

Running it gives:

```
Scaled tests
Poisson, entry speed 1e-4: T v/s = 2.99964
Poisson, entry speed 0.15: u0/v = 0.0990
Poisson, entry speed 0.15: T v/s = 2.50424
Child field, rest at x/s = 1e-6: T v/s = 2.98203
Child field, rest at x/s = 1e-12: T v/s = 2.99982
Uniform field, rest at x = 0: T v/s = 2.00000
Child position at half time: x/s = 0.1250
Uniform position at half time: x/s = 0.2500
Example inputs (rough typical values)
Ion mass = 39.948 u
Sheath voltage = 200 V
Electron temperature = 3.0 eV
Sheath-edge density = 1.0e+11 cm^-3
Gas pressure = 3.0 mTorr
Gas temperature = 400 K
Collision cross-section = 5.0e-15 cm^2
Example results
Bohm speed = 2.692 km/s
Ion current density = 4.313 mA/cm^2
Debye length = 0.0407 mm
Impact speed v = 31.08 km/s
Child sheath thickness s = 0.7531 mm
s/v = 24.23 ns
Child crossing time = 72.69 ns
Uniform-field crossing time = 48.46 ns
Child wall field = 3541 V/cm
Uniform field = 2656 V/cm
Neglected: Bohm entry speed, no electrons
Entry speed / impact speed = 0.0863
Thickness = 0.8489 mm
Crossing time = 69.62 ns
T v/s = 2.559
Neglected: Bohm entry and Boltzmann electrons
From drop of 1.0 Te: thickness = 0.9269 mm
From drop of 1.0 Te: time = 67.12 ns
From drop of 1.0 Te: T v/s = 2.259
From drop of 0.1 Te: thickness = 1.1998 mm
From drop of 0.1 Te: time = 147.00 ns
From drop of 0.1 Te: T v/s = 3.823
Neglected: collisions and radio-frequency bias
Ion mean free path = 27.6 mm
Fraction of ions colliding in s = 2.69 %
Child time / period at 13.56 MHz = 0.986
Child time / period at 0.40 MHz = 0.029
every check passed
```
